# Easy-plane anisotropy from a z2 orbital and its electric-field shift: verification in Python

```python
"""
Magnetic anisotropy of one occupied z2 orbital below empty xz, yz orbitals.

Result under test (same-spin coupling, second order in spin-orbit coupling):
    E(n) = -(3 xi^2/4) (nx^2/gap_yz + ny^2/gap_xz)
    K = E(x) - E(z) = -3 xi^2/(4 gap)          for equal gaps
    dK/dF = +3 xi^2 p/(4 gap^2)                for gap(F) = gap + p F
Symbols: xi spin-orbit energy in xi L.S (hbar = 1), n spin direction,
gap orbital energy above z2, J exchange splitting, F electric field,
p gap shift per field. Positive K favours the normal z.
Energies are in eV and lengths in nm unless a name says otherwise.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

# Angular momentum matrices from L = -i r x grad and sphere quadrature.
x, y, z = sp.symbols("x y z", real=True)
r3 = sp.sqrt(3)
orbitals = [(2*z**2 - x**2 - y**2)/2, r3*x*z, r3*y*z,
            r3*x*y, r3*(x**2 - y**2)/2]      # z2, xz, yz, xy, x2-y2
Z2, XZ, YZ = 0, 1, 2
cos_nodes, cos_weights = np.polynomial.legendre.leggauss(8)
phi_nodes = np.arange(16)*2*np.pi/16
cos_grid, phi_grid = np.meshgrid(cos_nodes, phi_nodes, indexing="ij")
sin_grid = np.sqrt(1 - cos_grid**2)
points = (sin_grid*np.cos(phi_grid), sin_grid*np.sin(phi_grid), cos_grid)
weights = cos_weights[:, None]*np.ones(16)*2*np.pi/16*5/(4*np.pi)


def on_sphere(expression):
    value = sp.lambdify((x, y, z), expression, "numpy")(*points)
    return value*np.ones_like(cos_grid)


values = [on_sphere(f) for f in orbitals]
overlap = np.array([[np.sum(weights*a*b) for b in values] for a in values])
assert np.allclose(overlap, np.eye(5), atol=1e-12)
rotations = [lambda f: y*sp.diff(f, z) - z*sp.diff(f, y),
             lambda f: z*sp.diff(f, x) - x*sp.diff(f, z),
             lambda f: x*sp.diff(f, y) - y*sp.diff(f, x)]
L = []
for rotate in rotations:
    turned = [on_sphere(sp.expand(rotate(f))) for f in orbitals]
    L.append(-1j*np.array([[np.sum(weights*a*b) for b in turned]
                           for a in values]))
L = np.array(L)
expected_columns = np.zeros((3, 5), complex)
expected_columns[0, YZ] = -1j*np.sqrt(3)
expected_columns[1, XZ] = 1j*np.sqrt(3)
assert np.allclose(L[:, :, Z2], expected_columns, atol=1e-12)

pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]],
                  [[1, 0], [0, -1]]], complex)
X_AXIS, Y_AXIS, Z_AXIS = np.eye(3)


def same_spin_energy(n, xi, levels):
    """Lowest level when only the spin state along n is kept."""
    h = np.diag(levels) + xi/2*np.einsum("k,kij->ij", n, L)
    return np.linalg.eigvalsh(h)[0]


def both_spin_energy(n, xi, levels, J, electrons):
    """Sum of the lowest levels of all ten spin-orbitals."""
    h = np.kron(np.diag(levels), np.eye(2)).astype(complex)
    h += xi*sum(np.kron(L[k], pauli[k]/2) for k in range(3))
    h += np.kron(np.eye(5), J/2*(np.eye(2) - np.einsum("k,kij->ij", n, pauli)))
    return np.sum(np.linalg.eigvalsh(h)[:electrons])


def second_order(n, xi, gap_xz, gap_yz):
    return -0.75*xi**2*(n[0]**2/gap_yz + n[1]**2/gap_xz)


def K_same(xi, levels):
    return (same_spin_energy(X_AXIS, xi, levels)
            - same_spin_energy(Z_AXIS, xi, levels))


def K_both(xi, levels, J, electrons):
    return (both_spin_energy(X_AXIS, xi, levels, J, electrons)
            - both_spin_energy(Z_AXIS, xi, levels, J, electrons))


def slope(K_function, gap, step=0.01):
    """dK/dgap when xz and yz alone are shifted."""
    up = np.array([0, gap + step, gap + step, gap, gap])
    down = np.array([0, gap - step, gap - step, gap, gap])
    return (K_function(up) - K_function(down))/(2*step)


# General direction and unequal gaps: the error must fall as xi^4.
test_levels = np.array([0, 1.2, 0.9, 1.7, 1.4])
for direction in ([0.3, 0.5, 0.8], [0.9, -0.2, 0.4], [0.1, 0.9, 0.3]):
    n = np.array(direction)/np.linalg.norm(direction)
    errors = [same_spin_energy(n, s, test_levels)
              - second_order(n, s, 1.2, 0.9) for s in (0.04, 0.02)]
    assert abs(errors[0]) < 0.02*abs(second_order(n, 0.04, 1.2, 0.9))
    assert 15 < errors[0]/errors[1] < 17

# Equal gaps: azimuth dependence needs split xy, x2-y2 and starts at xi^4.
diagonal = (X_AXIS + Y_AXIS)/np.sqrt(2)
level_set = np.array([0, 1.0, 1.0, 1.0, 1.0])
split_set = np.array([0, 1.0, 1.0, 1.7, 1.4])
assert abs(same_spin_energy(X_AXIS, 0.05, level_set)
           - same_spin_energy(diagonal, 0.05, level_set)) < 1e-13
azimuth = [same_spin_energy(X_AXIS, s, split_set)
           - same_spin_energy(diagonal, s, split_set) for s in (0.04, 0.02)]
assert abs(azimuth[0]) > 1e-10 and 15 < azimuth[0]/azimuth[1] < 17

# Example: rough values in the regime of an Fe/MgO interface.
xi, gap, J = 0.05, 1.0, 2.5
side_nm = 0.287
p = 0.02                      # eV per (V/nm)
field_MV_cm = 5.0
field = field_MV_cm/10        # V/nm
levels = np.array([0, gap, gap, gap, gap])

# Field slope in one spin channel, at small xi where second order rules.
small = 0.01
slope_small = slope(lambda lv: K_same(small, lv), gap)
assert abs(slope_small/(0.75*small**2/gap**2) - 1) < 1e-3


# Both spin channels. The mean over +xi and -xi removes the xi^3 term.
def K_even(lv, electrons):
    return (K_both(small, lv, J, electrons)
            + K_both(-small, lv, J, electrons))/2


def K_lone_formula(s):
    return -0.75*s**2*(1/gap - 1/(gap + J))


def K_filled_formula(s):
    return -0.25*s**2*(3/gap - 3/(gap + J) + 6/J)


def flip_slope_formula(s):
    return 0.75*s**2*(1/gap**2 - 1/(gap + J)**2)


assert abs(K_even(levels, 1)/K_lone_formula(small) - 1) < 2e-3
assert abs(K_even(levels, 6)/K_filled_formula(small) - 1) < 2e-3
for electrons in (1, 6):
    measured = slope(lambda lv: K_even(lv, electrons), gap)
    assert abs(measured/flip_slope_formula(small) - 1) < 3e-3

# Main results of the example.
K = -0.75*xi**2/gap
dK_dgap = 0.75*xi**2/gap**2
gap_shift = p*field
dK_linear = dK_dgap*gap_shift
shifted = np.array([0, gap + gap_shift, gap + gap_shift, gap, gap])
K_diag = K_same(xi, levels)
dK_diag = K_same(xi, shifted) - K_diag
assert abs(K_diag/K - 1) < 0.01
assert abs(dK_diag/dK_linear - 1) < 0.03   # xi^4 and field^2 terms remain
area_m2 = (side_nm*1e-9)**2
to_mJ_m2 = const.e/area_m2*1e3
coefficient_fJ = dK_dgap*p*const.e/1e9/area_m2*1e15

# Unequal gaps: a preferred axis within the plane.
gap_xz, gap_yz = 1.1, 1.0
unequal = np.array([0, gap_xz, gap_yz, gap, gap])
axis_formula = -0.75*xi**2*(1/gap_yz - 1/gap_xz)
axis_diag = (same_spin_energy(X_AXIS, xi, unequal)
             - same_spin_energy(Y_AXIS, xi, unequal))
assert abs(axis_diag/axis_formula - 1) < 0.03

# Sizes of neglected effects.
K_lone, K_filled = K_both(xi, levels, J, 1), K_both(xi, levels, J, 6)
slope_lone = slope(lambda lv: K_both(xi, lv, J, 1), gap)
slope_filled = slope(lambda lv: K_both(xi, lv, J, 6), gap)
spread = 1.0                  # full width of a flat distribution of gaps
low, high = gap - spread/2, gap + spread/2
K_spread = quad(lambda g: gap/g, low, high)[0]/spread
slope_spread = quad(lambda g: gap**2/g**2, low, high)[0]/spread
assert np.isclose(K_spread, gap/spread*np.log(high/low))
assert np.isclose(slope_spread, gap**2/(gap**2 - spread**2/4))

permittivity = 10.0
charge = const.epsilon_0*permittivity*field*1e9*area_m2/const.e
dK_charge = charge*abs(K)

temperature, magnetization = 300.0, 0.9
kT = const.k*temperature/const.e
thermal_occupation = 1/(np.exp(gap/(2*kT)) + 1)
stiffness = brentq(lambda a: 1/np.tanh(a) - 1/a - magnetization, 0.1, 100)
norm = quad(lambda c: np.exp(stiffness*(c - 1)), -1, 1)[0]
thermal_factor = quad(lambda c: (3*c*c - 1)/2*np.exp(stiffness*(c - 1)),
                      -1, 1)[0]/norm

Ms, layer_nm = 1.7e6, side_nm/2
shape_mJ_m2 = -const.mu_0*Ms**2/2*layer_nm*1e-9*1e3

barrier, mass_ratio, oxide_nm, breakdown = 3.0, 0.4, 1.5, 10.0
bias = field*oxide_nm


def decay_per_nm(position):
    height = (barrier - field*position)*const.e
    return np.sqrt(2*mass_ratio*const.m_e*height)/const.hbar*1e-9


transmission = np.exp(-2*quad(decay_per_nm, 0, oxide_nm)[0])
tunnel_width = gap*transmission/(2*np.pi)   # attempt rate gap/h

print(f"spin-orbit energy xi: {xi:.3f} eV")
print(f"orbital gap: {gap:.2f} eV")
print(f"exchange splitting J: {J:.2f} eV")
print(f"cell side: {side_nm:.3f} nm")
print(f"gap shift per field p: {p:.3f} eV/(V/nm)")
print(f"field F: {field_MV_cm:.1f} MV/cm")
print(f"|<yz|Lx|z2>|^2: {abs(L[0, YZ, Z2])**2:.4f}")
print(f"|<xz|Ly|z2>|^2: {abs(L[1, XZ, Z2])**2:.4f}")
print(f"K, second order: {K*1e3:.4f} meV/atom")
print(f"K, same-spin diagonalization: {K_diag*1e3:.4f} meV/atom")
print(f"K per area, second order: {K*to_mJ_m2:.3f} mJ/m2")
print(f"dK/dgap, second order: {dK_dgap*1e3:.4f} meV/eV")
print(f"gap shift at F: {gap_shift*1e3:.2f} meV")
print(f"change of K, linear formula: {dK_linear*1e6:.2f} ueV/atom")
print(f"change of K, diagonalization: {dK_diag*1e6:.2f} ueV/atom")
print(f"finite/linear change, 1/(1+pF/gap): {1/(1+gap_shift/gap):.4f}")
print(f"voltage coefficient: {coefficient_fJ:.1f} fJ/(V m)")
print(f"unequal gaps xz, yz: {gap_xz:.2f}, {gap_yz:.2f} eV")
print(f"E(x)-E(y), formula: {axis_formula*1e3:.4f} meV/atom")
print(f"E(x)-E(y), diagonalization: {axis_diag*1e3:.4f} meV/atom")
print(f"K lone electron, formula: {K_lone_formula(xi)*1e3:.4f} meV/atom")
print(f"K lone electron, diagonalized: {K_lone*1e3:.4f} meV/atom")
print(f"K filled shell, formula: {K_filled_formula(xi)*1e3:.4f} meV/atom")
print(f"K filled shell, diagonalized: {K_filled*1e3:.4f} meV/atom")
print(f"slope with flips, formula: {flip_slope_formula(xi)*1e3:.4f} meV/eV")
print(f"slope lone, diagonalized: {slope_lone*1e3:.4f} meV/eV")
print(f"slope filled, diagonalized: {slope_filled*1e3:.4f} meV/eV")
print(f"full width of gap spread: {spread:.2f} eV")
print(f"gap spread multiplies one-spin K by: {K_spread:.4f}")
print(f"gap spread multiplies one-spin slope by: {slope_spread:.4f}")
print(f"oxide relative permittivity: {permittivity:.1f}")
print(f"screening charge: {charge:.4f} electrons/atom")
print(f"|change of one-spin K| if all from z2: {dK_charge*1e6:.2f} ueV/atom")
print(f"temperature: {temperature:.0f} K")
print(f"thermal occupation per empty orbital: {thermal_occupation:.1e}")
print(f"assumed reduced magnetization: {magnetization:.2f}")
print(f"thermal disorder multiplies K by: {thermal_factor:.3f}")
print(f"magnetization for shape term: {Ms/1e6:.2f} MA/m")
print(f"layer thickness: {layer_nm:.4f} nm")
print(f"shape part of K, per inner layer: {shape_mJ_m2:.3f} mJ/m2")
print(f"oxide thickness: {oxide_nm:.2f} nm")
print(f"oxide voltage: {bias:.2f} V")
print(f"tunnel barrier height: {barrier:.2f} eV")
print(f"tunnel mass / electron mass: {mass_ratio:.2f}")
print(f"tunnel transmission: {transmission:.1e}")
print(f"tunnel level width: {tunnel_width:.1e} eV")
print(f"rough breakdown field: {breakdown:.1f} MV/cm")
print(f"field / breakdown field: {field_MV_cm/breakdown:.2f}")
print("finished without a failed check")
```

Output:

```
spin-orbit energy xi: 0.050 eV
orbital gap: 1.00 eV
exchange splitting J: 2.50 eV
cell side: 0.287 nm
gap shift per field p: 0.020 eV/(V/nm)
field F: 5.0 MV/cm
|<yz|Lx|z2>|^2: 3.0000
|<xz|Ly|z2>|^2: 3.0000
K, second order: -1.8750 meV/atom
K, same-spin diagonalization: -1.8727 meV/atom
K per area, second order: -3.647 mJ/m2
dK/dgap, second order: 1.8750 meV/eV
gap shift at F: 10.00 meV
change of K, linear formula: 18.75 ueV/atom
change of K, diagonalization: 18.48 ueV/atom
finite/linear change, 1/(1+pF/gap): 0.9901
voltage coefficient: 72.9 fJ/(V m)
unequal gaps xz, yz: 1.10, 1.00 eV
E(x)-E(y), formula: -0.1705 meV/atom
E(x)-E(y), diagonalization: -0.1698 meV/atom
K lone electron, formula: -1.3393 meV/atom
K lone electron, diagonalized: -1.3549 meV/atom
K filled shell, formula: -2.8393 meV/atom
K filled shell, diagonalized: -2.7812 meV/atom
slope with flips, formula: 1.7219 meV/eV
slope lone, diagonalized: 1.7417 meV/eV
slope filled, diagonalized: 1.7417 meV/eV
full width of gap spread: 1.00 eV
gap spread multiplies one-spin K by: 1.0986
gap spread multiplies one-spin slope by: 1.3333
oxide relative permittivity: 10.0
screening charge: 0.0228 electrons/atom
|change of one-spin K| if all from z2: 42.67 ueV/atom
temperature: 300 K
thermal occupation per empty orbital: 4.0e-09
assumed reduced magnetization: 0.90
thermal disorder multiplies K by: 0.730
magnetization for shape term: 1.70 MA/m
layer thickness: 0.1435 nm
shape part of K, per inner layer: -0.261 mJ/m2
oxide thickness: 1.50 nm
oxide voltage: 0.75 V
tunnel barrier height: 3.00 eV
tunnel mass / electron mass: 0.40
tunnel transmission: 1.5e-07
tunnel level width: 2.3e-08 eV
rough breakdown field: 10.0 MV/cm
field / breakdown field: 0.50
finished without a failed check
```
